**Persistent current on a ring and the field for one flux quantum**

For six free, spin-paired electrons on a ring of radius $R$, the program tests the current $I=-6(\varphi-\text{nearest integer})/(2\pi R^2)$ in atomic units, where $\varphi$ is the flux divided by $h/e$. It also tests the uniform field for one quantum, $B_1=2/R^2$. A finite-difference ring with numerically integrated link phases supplies the levels, currents and energies, and the program asserts that they agree with the formulas within the grid error. A scan in field finds the period for three radii without using $B_1$, and the output gives a fitted power of $-2.0000$ for its dependence on $R$. Two interacting electrons in an uneven potential have equal energies at fluxes one quantum apart and different energies half a quantum apart. With the RHF/STO-3G radius of benzene, $B_1$ is $6.8\times10^4$ T for the circle through the carbon nuclei and $8.3\times10^4$ T for the hexagon. The program also asserts that, with spin Zeeman energy included, the spin-paired filling is no longer the lowest at $B_1$; the output shows one spin up and five down.

## Verification by program

```python
"""Persistent current of electrons on a thin ring, and the field for one flux quantum.

Result under test (atomic units, electron charge -1, flux quantum h/e = 2 pi):
  levels            E_n = (n + f)^2 / (2 R^2),  f = flux / (h/e)
  six electrons     I = -6 (f - nearest integer) / (2 pi R^2), period h/e
  one flux quantum  B1 = 2 / R^2 for a uniform field through a circle of radius R
R is the ring radius, B the magnetic field, I the conventional current.
The numerical side is a finite-difference ring with link phases integrated
from a Landau-gauge vector potential. Benzene's radius is from RHF/STO-3G.
"""
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[variable] = "1"  # one core: must be set before numpy is loaded
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
from pyscf import gto, lib, scf

lib.num_threads(1)
BOHR = const.physical_constants["Bohr radius"][0]
FIELD_AU = const.physical_constants["atomic unit of mag. flux density"][0]
CURRENT_AU = const.physical_constants["atomic unit of current"][0]
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
G_FACTOR = abs(const.physical_constants["electron g factor"][0])
N_ELECTRONS = 6
GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(8)


def link_phases(field, radius, sites):
    """Line integral of A = (-B y, 0) along each arc between neighbours."""
    step = 2 * np.pi / sites
    start = step * np.arange(sites)[:, None]
    angle = start + 0.5 * step * (GAUSS_X + 1)
    a_x = -field * radius * np.sin(angle)
    dx_dangle = -radius * np.sin(angle)
    return 0.5 * step * (a_x * dx_dangle) @ GAUSS_W


def ring_hamiltonian(field, radius, sites, potential=0.0):
    spacing = 2 * np.pi * radius / sites
    hop = 1 / (2 * spacing**2)
    here = np.arange(sites)
    there = (here + 1) % sites
    ham = np.zeros((sites, sites), dtype=complex)
    ham[here, here] = 2 * hop + potential
    link = -hop * np.exp(1j * link_phases(field, radius, sites))
    ham[here, there] = link
    ham[there, here] = link.conj()
    return ham


def ground_energy(field, radius, sites):
    levels = np.linalg.eigvalsh(ring_hamiltonian(field, radius, sites))
    return 2 * levels[:N_ELECTRONS // 2].sum()


def link_currents(field, radius, sites):
    """Charge current through every link, from the continuity equation."""
    ham = ring_hamiltonian(field, radius, sites)
    orbitals = np.linalg.eigh(ham)[1][:, :N_ELECTRONS // 2]
    here = np.arange(sites)
    there = (here + 1) % sites
    product = orbitals.conj() * ham[here, there][:, None] * orbitals[there]
    return 2 * 2 * product.imag.sum(axis=1)


def field_for(fraction, radius):
    """Uniform field that gives the stated fraction of h/e through the circle."""
    return fraction * 2 * np.pi / (np.pi * radius**2)


def sawtooth(fraction, radius):
    return -N_ELECTRONS * (fraction - np.round(fraction)) / (2 * np.pi * radius**2)


# Benzene geometry: both radii free, D6h symmetry imposed
DIRECTIONS = np.array([[np.cos(k * np.pi / 3), np.sin(k * np.pi / 3), 0.0]
                       for k in range(6)])
last_density = {"dm": None}


def benzene_scf(radii):
    atoms = [("C", radii[0] * d) for d in DIRECTIONS]
    atoms += [("H", radii[1] * d) for d in DIRECTIONS]
    mol = gto.M(atom=atoms, unit="Bohr", basis="sto-3g", verbose=0)
    mean_field = scf.RHF(mol)
    mean_field.conv_tol = 1e-10
    mean_field.kernel(dm0=last_density["dm"])
    assert mean_field.converged
    last_density["dm"] = mean_field.make_rdm1()
    return mean_field


SHIFT = 0.01
MOVES = SHIFT * np.eye(2)


def displaced_energies(radii):
    """Energies with the carbon, then the hydrogen radius moved out and in."""
    return np.array([[benzene_scf(radii + sign * move).e_tot for sign in (1, -1)]
                     for move in MOVES])


# Newton search: second derivatives at the start, slopes at two points
start_radii = np.array([2.62, 4.67])
centre = benzene_scf(start_radii).e_tot
around = displaced_energies(start_radii)
corner = benzene_scf(start_radii + MOVES.sum(axis=0)).e_tot
hessian = np.diag((around.sum(axis=1) - 2 * centre) / SHIFT**2)
mixed = (corner - around[0, 0] - around[1, 0] + centre) / SHIFT**2
hessian[0, 1] = hessian[1, 0] = mixed
slopes = (around[:, 0] - around[:, 1]) / (2 * SHIFT)
second_radii = start_radii - np.linalg.solve(hessian, slopes)
around = displaced_energies(second_radii)
slopes = (around[:, 0] - around[:, 1]) / (2 * SHIFT)
best_radii = second_radii - np.linalg.solve(hessian, slopes)

# The result must be a minimum, and the analytic forces must vanish there
benzene = benzene_scf(best_radii)
assert np.all(around > benzene.e_tot)
gradient = benzene.nuc_grad_method().kernel()
assert abs(np.sum(gradient[:6] * DIRECTIONS)) < 1e-3
assert abs(np.sum(gradient[6:] * DIRECTIONS)) < 1e-3
R_benzene = best_radii[0]

# Single-electron levels at a general flux
FINE = 180
f_test = 0.3
numeric_levels = np.linalg.eigvalsh(
    ring_hamiltonian(field_for(f_test, R_benzene), R_benzene, FINE))[:5]
formula_levels = np.sort((np.arange(-4, 5) + f_test)**2 / (2 * R_benzene**2))[:5]
# tolerance covers the second-order error of the finite-difference grid
assert np.allclose(numeric_levels, formula_levels, rtol=1e-3, atol=0)
energy_formula = (2 + 3 * f_test**2) / R_benzene**2
energy_numeric = ground_energy(field_for(f_test, R_benzene), R_benzene, FINE)
assert np.isclose(energy_numeric, energy_formula, rtol=1e-3)

# Current: equal on all links, minus the flux derivative, and a sawtooth
currents = link_currents(field_for(f_test, R_benzene), R_benzene, FINE)
assert np.ptp(currents) < 1e-8
df = 1e-3
slope = (ground_energy(field_for(f_test + df, R_benzene), R_benzene, FINE)
         - ground_energy(field_for(f_test - df, R_benzene), R_benzene, FINE)
         ) / (2 * df * 2 * np.pi)
assert np.isclose(currents.mean(), -slope, rtol=1e-5)
saw_table = []
for f in (0.1, 0.3, 0.49, 0.51, 0.8, 1.3):
    numeric = link_currents(field_for(f, R_benzene), R_benzene, FINE).mean()
    assert np.isclose(numeric, sawtooth(f, R_benzene), rtol=1e-3)
    saw_table.append((f, numeric, sawtooth(f, R_benzene)))

# Small-field slope does not depend on the radius
for radius in (2.0, 4.0):
    weak = 1e-3
    numeric = link_currents(weak, radius, FINE).mean() / weak
    assert np.isclose(numeric, -N_ELECTRONS / (4 * np.pi), rtol=1e-3)

# Period in field found by scanning one common grid for three radii
scan_fields = np.arange(0.0, 0.7, 0.005)
scan_radii = np.array([2.0, 3.0, 4.0])
found_periods = []
for radius in scan_radii:
    energies = np.array([ground_energy(b, radius, 24) for b in scan_fields])
    first = next(i for i in range(1, len(energies) - 1)
                 if energies[i] < energies[i - 1] and energies[i] <= energies[i + 1])
    refined = minimize_scalar(lambda b: ground_energy(b, radius, 24),
                              bounds=(scan_fields[first - 1], scan_fields[first + 1]),
                              method="bounded", options={"xatol": 1e-9})
    assert abs(refined.fun - energies[0]) < 1e-8
    assert np.isclose(refined.x, 2 / radius**2, rtol=1e-5)
    found_periods.append(refined.x)
exponent = np.polyfit(np.log(scan_radii), np.log(found_periods), 1)[0]
assert abs(exponent + 2) < 1e-4


# Two interacting electrons in an uneven potential keep the period h/e
def interacting_energy(fraction, radius=0.5, sites=8):
    angle = 2 * np.pi * np.arange(sites) / sites
    potential = 0.5 * np.cos(angle) + 0.3 * np.sin(2 * angle)
    one = ring_hamiltonian(field_for(fraction, radius), radius, sites, potential)
    distance = 2 * radius * np.sin(np.abs(angle[:, None] - angle) / 2)
    repulsion = 1 / np.sqrt(distance**2 + 1)
    unit = np.eye(sites)
    both = np.kron(one, unit) + np.kron(unit, one) + np.diag(repulsion.ravel())
    return np.linalg.eigvalsh(both)[0]


pair_energies = [interacting_energy(f) for f in (0.2, 0.7, 1.2)]
assert abs(pair_energies[2] - pair_energies[0]) < 1e-10
assert abs(pair_energies[1] - pair_energies[0]) > 1e-3

# Field for one quantum through benzene, in SI and in atomic units
flux_quantum = const.h / const.e
radius_m = R_benzene * BOHR
B1_tesla = flux_quantum / (np.pi * radius_m**2)
B1_au = 2 / R_benzene**2
assert np.isclose(B1_tesla, B1_au * FIELD_AU, rtol=1e-6)
assert 6.5e4 < B1_tesla < 7.5e4
corners = R_benzene * DIRECTIONS[:, :2]
following = np.roll(corners, -1, axis=0)
hexagon_area = 0.5 * np.sum(corners[:, 0] * following[:, 1]
                            - corners[:, 1] * following[:, 0])
B1_hexagon = flux_quantum / (hexagon_area * BOHR**2)
assert np.isclose(B1_hexagon / B1_tesla, 2 * np.pi / (3 * np.sqrt(3)))

# Zeeman energy at one quantum: is the spin-paired filling still lowest?
levels_B1 = np.linalg.eigvalsh(ring_hamiltonian(B1_au, R_benzene, FINE))
spin_splitting = G_FACTOR * B1_au / 2
level_gap = levels_B1[3] - levels_B1[2]
assert np.isclose(level_gap, 3 / (2 * R_benzene**2), rtol=1e-3)
spin_energies = [levels_B1[:up].sum() + levels_B1[:6 - up].sum()
                 + 0.5 * (up - (6 - up)) * spin_splitting for up in range(7)]
best_up = int(np.argmin(spin_energies))
assert spin_splitting > level_gap and best_up != 3
magnetic_length = np.sqrt(const.hbar / (const.e * B1_tesla)) / BOHR
assert np.isclose(magnetic_length, R_benzene / np.sqrt(2), rtol=1e-6)

lab_field = 20.0
lab_current = -N_ELECTRONS * (lab_field / FIELD_AU) / (4 * np.pi)
peak_current = N_ELECTRONS / (4 * np.pi * R_benzene**2)

print(f"flux quantum h/e = {flux_quantum:.5e} Wb")
print(f"atomic unit of magnetic field = {FIELD_AU:.5e} T")
print(f"atomic unit of current = {CURRENT_AU * 1e3:.4f} mA")
print(f"benzene RHF/STO-3G carbon radius = {R_benzene:.3f} bohr")
print(f"same radius = {radius_m * 1e10:.3f} angstrom")
print(f"benzene RHF/STO-3G hydrogen radius = {best_radii[1]:.3f} bohr")
print(f"circle area = {np.pi * R_benzene**2:.2f} bohr^2")
print(f"hexagon area = {hexagon_area:.2f} bohr^2")
print(f"one quantum through circle, B1 = {B1_au:.4f} a.u.")
print(f"one quantum through circle, B1 = {B1_tesla:.3e} T")
print(f"one quantum through hexagon = {B1_hexagon:.3e} T")
print(f"hexagon field / circle field = {B1_hexagon / B1_tesla:.4f}")
print("six-electron current at benzene radius (a.u.):")
for f, numeric, formula in saw_table:
    print(f"  flux/(h/e) = {f:.2f}: grid {numeric:+.5f}, formula {formula:+.5f}")
print(f"six-electron energy at 0.30 quantum: grid {energy_numeric:.5f} hartree")
print(f"six-electron energy at 0.30 quantum: formula {energy_formula:.5f} hartree")
print(f"largest current, at half a quantum = {peak_current:.4f} a.u.")
print(f"largest current = {peak_current * CURRENT_AU * 1e3:.3f} mA")
print("period in field found by scan (a.u.):")
for radius, period in zip(scan_radii, found_periods):
    print(f"  R = {radius:.1f} bohr: {period:.5f}, 2/R^2 = {2 / radius**2:.5f}")
print(f"fitted power of R = {exponent:.4f}")
print("two interacting electrons, uneven ring of radius 0.5 bohr:")
for f, energy in zip((0.2, 0.7, 1.2), pair_energies):
    print(f"  flux/(h/e) = {f:.1f}: energy {energy:.6f} hartree")
print(f"chosen laboratory field = {lab_field:.0f} T")
print(f"flux fraction at that field = {lab_field / B1_tesla:.2e}")
print(f"free-ring current at that field = {lab_current * CURRENT_AU * 1e9:.1f} nA")
print(f"current per field = {lab_current * CURRENT_AU * 1e9 / lab_field:.2f} nA/T")
print(f"spin splitting at B1 = {spin_splitting:.4f} hartree")
print(f"same spin splitting = {spin_splitting * HARTREE_EV:.2f} eV")
print(f"gap between filled and empty levels at B1 = {level_gap:.4f} hartree")
print(f"lowest filling at B1 with Zeeman: {best_up} up, {6 - best_up} down")
print(f"magnetic length at B1 = {magnetic_length:.3f} bohr")
for label, radius in (("10 nm", 10e-9), ("1 micrometre", 1e-6)):
    print(f"B1 for radius {label} = {flux_quantum / (np.pi * radius**2):.4e} T")
print("OK")
```

Output:

```
flux quantum h/e = 4.13567e-15 Wb
atomic unit of magnetic field = 2.35052e+05 T
atomic unit of current = 6.6236 mA
benzene RHF/STO-3G carbon radius = 2.621 bohr
same radius = 1.387 angstrom
benzene RHF/STO-3G hydrogen radius = 4.667 bohr
circle area = 21.58 bohr^2
hexagon area = 17.84 bohr^2
one quantum through circle, B1 = 0.2912 a.u.
one quantum through circle, B1 = 6.845e+04 T
one quantum through hexagon = 8.277e+04 T
hexagon field / circle field = 1.2092
six-electron current at benzene radius (a.u.):
  flux/(h/e) = 0.10: grid -0.01390, formula -0.01390
  flux/(h/e) = 0.30: grid -0.04169, formula -0.04171
  flux/(h/e) = 0.49: grid -0.06810, formula -0.06813
  flux/(h/e) = 0.51: grid +0.06810, formula +0.06813
  flux/(h/e) = 0.80: grid +0.02780, formula +0.02781
  flux/(h/e) = 1.30: grid -0.04169, formula -0.04171
six-electron energy at 0.30 quantum: grid 0.33047 hartree
six-electron energy at 0.30 quantum: formula 0.33052 hartree
largest current, at half a quantum = 0.0695 a.u.
largest current = 0.460 mA
period in field found by scan (a.u.):
  R = 2.0 bohr: 0.50000, 2/R^2 = 0.50000
  R = 3.0 bohr: 0.22222, 2/R^2 = 0.22222
  R = 4.0 bohr: 0.12500, 2/R^2 = 0.12500
fitted power of R = -2.0000
two interacting electrons, uneven ring of radius 0.5 bohr:
  flux/(h/e) = 0.2: energy 0.838582 hartree
  flux/(h/e) = 0.7: energy 1.003529 hartree
  flux/(h/e) = 1.2: energy 0.838582 hartree
chosen laboratory field = 20 T
flux fraction at that field = 2.92e-04
free-ring current at that field = -269.1 nA
current per field = -13.45 nA/T
spin splitting at B1 = 0.2915 hartree
same spin splitting = 7.93 eV
gap between filled and empty levels at B1 = 0.2183 hartree
lowest filling at B1 with Zeeman: 1 up, 5 down
magnetic length at B1 = 1.853 bohr
B1 for radius 10 nm = 1.3164e+01 T
B1 for radius 1 micrometre = 1.3164e-03 T
OK
```
